**LO-phonon-limited mobility of GaAs: band-bottom estimate against the Boltzmann equation**

The program evaluates $\mu_0=e/(2\alpha\omega nm)$, where $\alpha$ is the Fröhlich constant, $\omega$ the LO angular frequency, $n$ the Bose occupation and $m$ the band mass. It asserts that a direct golden-rule integral, started from the dielectric form of the coupling, reproduces the out-rates, the in-scattering kernels and the two-thirds momentum retention near the band bottom. It also asserts that the full Boltzmann solution approaches $\mu_0$ at low temperature, is converged in its energy grid, and lies above both the drifted-Maxwellian value and the value without in-scattering. The momentum-loss rate of the drifted Maxwellian is compared with a Bessel-function formula, and the acoustic mobility and one impurity rate with closed forms. At 300 K the output gives $\mu_0=10{,}371$ cm²/(V s), against 9,921 for the full LO solution and 5,590 without in-scattering. Adding acoustic, piezoelectric and ionized-impurity scattering with rough typical parameters and $10^{16}$ cm⁻³ donors lowers the result to 7,526 cm²/(V s).

## Program and output

```python
"""LO-phonon-limited electron mobility of GaAs from the band-bottom rate.

Result under test: an electron at the bottom of a parabolic band leaves it by
absorbing LO phonons at the rate 2*alpha*omega*n, so mu0 = e/(2 alpha omega n m).
This is the low-temperature limit of the Boltzmann mobility of the Froehlich
model; at 300 K it is an estimate, compared here with the full solution.
alpha: Froehlich constant, omega: LO angular frequency, n: Bose occupation,
m: band mass, x = hbar*omega/(kB*T).
Reduced units: wave number in q0 = sqrt(2 m omega/hbar), energy in hbar*omega
(so energy = k**2), rates in 2*alpha*omega.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import k1 as bessel_k1, gammaincc, roots_genlaguerre

e, hbar, kB, eps0 = sc.e, sc.hbar, sc.k, sc.epsilon_0
alpha, mass_ratio, phonon_meV, T = 0.07, 0.067, 36.0, 300.0
m = mass_ratio * sc.m_e
E_ph = phonon_meV * 1e-3 * e
omega = E_ph / hbar
kT = kB * T
x = E_ph / kT
n = 1 / np.expm1(x)
q0 = np.sqrt(2 * m * omega / hbar)
unit_rate = 2 * alpha * omega
CM2 = 1e4                                   # m^2 to cm^2

# band-bottom estimate
rate0 = unit_rate * n
tau0 = 1 / rate0
mu0 = e * tau0 / m * CM2

# rough typical GaAs parameters for checks and neglected effects
eps_inf, eps_s = 10.9, 12.9
gap_eV, valley_eV, valley_dos_mass = 1.42, 0.29, 0.56
def_pot_eV, elastic_c, piezo_K2 = 7.0, 1.4e11, 0.003
doping_cm3 = 1e16
kappa = 1 / eps_inf - 1 / eps_s
alpha_eps = e**2 * kappa / (4 * np.pi * eps0 * hbar) * np.sqrt(m / (2 * E_ph))


def out_absorb(k):
    return np.arcsinh(k) / k


def out_emit(k):
    return np.arccosh(np.maximum(k, 1.0)) / k


def in_kernel(k, kf):
    """Out-rate weighted with the cosine between initial and final k."""
    t = 2 * k * kf / (k**2 + kf**2)
    return (np.arctanh(t) / t - 1) / (2 * k)


def golden_rule(k, absorb):
    """Direct q and angle integral, SI coupling, per phonon factor, in 1/s."""
    sigma, nq, nc, qmax = 0.03, 3000, 800, 6.0
    q = ((np.arange(nq) + 0.5) * qmax / nq)[:, None]
    c = (-1 + (np.arange(nc) + 0.5) * 2 / nc)[None, :]
    final2 = k**2 + q**2 + 2 * k * q * c
    mismatch = final2 - k**2 - (1 if absorb else -1)
    delta = np.exp(-0.5 * (mismatch / sigma)**2) / (sigma * np.sqrt(2 * np.pi))
    cosine = (k + q * c) / np.sqrt(final2)
    cell = qmax / nq * 2 / nc
    coupling_q2 = e**2 * E_ph * kappa / (2 * eps0)      # V |g|^2 q^2
    pref = 2 * np.pi / hbar * coupling_q2 / (4 * np.pi**2) * q0 / E_ph
    return pref * delta.sum() * cell, pref * (delta * cosine).sum() * cell


unit_eps = 2 * alpha_eps * omega
bottom_direct = golden_rule(0.0, True)[0]
assert abs(bottom_direct / unit_eps - 1) < 5e-3
k_test = np.sqrt(2.0)
for absorb, out, kf in ((True, out_absorb, np.sqrt(3.0)),
                        (False, out_emit, 1.0)):
    total, weighted = golden_rule(k_test, absorb)
    assert abs(total / (unit_eps * out(k_test)) - 1) < 1e-2
    assert abs(weighted / (unit_eps * in_kernel(k_test, kf)) - 1) < 1e-2

# mean fraction of a small momentum kept in one absorption, by direct integral
k_small = 0.05
total, weighted = golden_rule(k_small, True)
kept = weighted / total * np.sqrt(1 + k_small**2) / k_small
assert abs(kept - 2 / 3) < 0.02


def boltzmann(x, extra=None, nodes=80):
    """Mean times (full, no in-scattering, drifted Maxwellian), unit 1/(2 a w)."""
    occ = 1 / np.expm1(x)
    s, w = np.polynomial.legendre.leggauss(nodes)
    s, w = (s + 1) / 2, w / 2
    levels = int(40 / x) + 6
    norm = full = serta = loss = 0.0
    for si, wi in zip(s, w):
        energy = si**2 + np.arange(levels)
        k = np.sqrt(energy)
        out = occ * out_absorb(k) + (occ + 1) * out_emit(k)
        if extra is not None:
            out = out + extra(energy)
        matrix = np.diag(out)
        matrix -= np.diag(occ * in_kernel(k[:-1], k[1:]), 1)
        matrix -= np.diag((occ + 1) * in_kernel(k[1:], k[:-1]), -1)
        phi = np.linalg.solve(matrix, k)
        weight = wi * 2 * si * k * np.exp(-x * energy)
        norm += np.sum(weight * energy)
        full += np.sum(weight * k * phi)
        serta += np.sum(weight * energy / out)
        loss += np.sum(weight * k * (matrix @ k))
    return full / norm, serta / norm, norm / loss


to_mu = e / (m * unit_rate) * CM2
t_full, t_serta, t_drift = boltzmann(x)
mu_full, mu_serta, mu_drift = (t * to_mu for t in (t_full, t_serta, t_drift))
assert abs(boltzmann(x, nodes=160)[0] / t_full - 1) < 1e-4
drift_formula = n * 2 / (3 * np.sqrt(np.pi)) * x**1.5 * np.exp(x / 2) \
    * bessel_k1(x / 2)
assert abs(t_drift * drift_formula - 1) < 1e-4
assert mu_full > mu_drift and mu_full > mu_serta and mu0 > mu_serta
assert 0.7 < mu_full / mu0 < 1.25

# low-temperature limit: full solution tends to the band-bottom result
low = {y: boltzmann(y)[0] / np.expm1(y) for y in (20.0, 40.0)}
assert abs(low[40.0] - 1) < 0.06
assert abs(low[40.0] - 1) < 0.65 * abs(low[20.0] - 1)

# elastic mechanisms from their squared matrix elements (times volume)
u, wu = np.polynomial.legendre.leggauss(100)
u, wu = (u + 1) / 2, wu / 2
eps = eps_s * eps0
N_imp = doping_cm3 * 1e6
qD2 = N_imp * e**2 / (eps * kT)


def acoustic(q):
    return (def_pot_eV * e)**2 * kT / elastic_c + 0 * q


def piezo(q):
    return piezo_K2 * e**2 * kT / (eps * q**2)


def impurity(q):
    return N_imp * (e**2 / (eps * (q**2 + qD2)))**2


def elastic_rate(E, M2):
    """Momentum relaxation rate in 1/s; momentum transfer q = 2 k u."""
    k = np.sqrt(2 * m * np.atleast_1d(E)) / hbar
    angular = (4 * u**3 * M2(2 * k[:, None] * u)) @ wu
    return 2 * np.pi / hbar * m * k / (2 * np.pi**2 * hbar**2) * angular


z, wz = roots_genlaguerre(60, 1.5)


def elastic_mobility(M2):
    return e / m * np.sum(wz / elastic_rate(z * kT, M2)) / np.sum(wz) * CM2


mu_ac, mu_pz, mu_imp = map(elastic_mobility, (acoustic, piezo, impurity))
ac_closed = 2 * np.sqrt(2 * np.pi) * e * hbar**4 * elastic_c * CM2 / (
    3 * m**2.5 * kT**1.5 * (def_pot_eV * e)**2)
assert abs(mu_ac / ac_closed - 1) < 5e-3     # quadrature of an inverse root
E2 = 2 * kT
b = 8 * m * E2 / (hbar**2 * qD2)
imp_closed = N_imp * e**4 / (16 * np.sqrt(2) * np.pi * eps**2 * np.sqrt(m)
                             * E2**1.5) * (np.log(1 + b) - b / (1 + b))
assert abs(elastic_rate(E2, impurity)[0] / imp_closed - 1) < 1e-3


def all_elastic(energy):
    return sum(elastic_rate(energy * E_ph, f)
               for f in (acoustic, piezo, impurity)) / unit_rate


mu_all = boltzmann(x, all_elastic)[0] * to_mu
assert mu_all < mu_full

# other neglected effects
above = gammaincc(1.5, x)
nonpar = (1 - mass_ratio)**2 / gap_eV
mass_rise = 2 * nonpar * 2.5 * kT / e
Nc = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5 * 1e-6
L_ratio = (valley_dos_mass / mass_ratio)**1.5 * np.exp(-valley_eV * e / kT)
plasmon = hbar * np.sqrt(N_imp * e**2 / (eps_inf * eps0 * m)) / e * 1e3
v_thermal = np.sqrt(3 * kT / m) * 100
field = v_thermal / mu0 / 1e3

print(f"Input alpha                              {alpha:.3f}")
print(f"Input band mass                          {mass_ratio:.3f} m_e")
print(f"Input LO phonon energy                   {phonon_meV:.1f} meV")
print(f"Input temperature                        {T:.0f} K")
print(f"Thermal energy kT                        {kT/e*1e3:.2f} meV")
print(f"x = phonon energy / kT                   {x:.4f}")
print(f"LO angular frequency                     {omega:.4e} 1/s")
print(f"Bose occupation n                        {n:.4f}")
print(f"Band-bottom rate 2 alpha omega n         {rate0:.4e} 1/s")
print(f"Band-bottom lifetime                     {tau0*1e12:.4f} ps")
print(f"Band-bottom mobility mu0                 {mu0:.0f} cm2/(V s)")
print(f"mu0 in SI                                {mu0/CM2:.4f} m2/(V s)")
print(f"Direct integral / (2 alpha omega), k=0   {bottom_direct/unit_eps:.4f}")
print(f"Momentum kept in one absorption          {kept:.3f}")
print(f"Boltzmann, full LO solution              {mu_full:.0f} cm2/(V s)")
print(f"Boltzmann, no in-scattering              {mu_serta:.0f} cm2/(V s)")
print(f"Drifted Maxwellian lower bound           {mu_drift:.0f} cm2/(V s)")
print(f"Ratio full / mu0 at 300 K                {mu_full/mu0:.3f}")
for y, ratio in low.items():
    print(f"Ratio full / mu0 at x={y:.0f} (T={E_ph/kB/y:.1f} K)    {ratio:.4f}")
print(f"Rough eps_inf, eps_static                {eps_inf}, {eps_s}")
print(f"alpha from these dielectric constants    {alpha_eps:.4f}")
print(f"Electrons above phonon energy            {above*100:.1f} %")
print(f"Rough deformation potential              {def_pot_eV:.1f} eV")
print(f"Rough elastic constant                   {elastic_c/1e9:.0f} GPa")
print(f"Rough piezoelectric K^2                  {piezo_K2:.4f}")
print(f"Chosen ionized donor density             {doping_cm3:.1e} cm^-3")
print(f"Acoustic-only mobility                   {mu_ac:.3e} cm2/(V s)")
print(f"Piezoelectric-only mobility              {mu_pz:.3e} cm2/(V s)")
print(f"Impurity-only mobility                   {mu_imp:.3e} cm2/(V s)")
print(f"LO plus these three, ladder solution     {mu_all:.0f} cm2/(V s)")
print(f"Rough band gap                           {gap_eV:.2f} eV")
print(f"Non-parabolic mass rise at 2.5 kT        {mass_rise*100:.1f} %")
print(f"Polaron mass rise alpha/6                {alpha/6*100:.2f} %")
print(f"Conduction-band effective density        {Nc:.3e} cm^-3")
print(f"Degeneracy measure density/Nc            {doping_cm3/Nc:.4f}")
print(f"Rough L-valley offset                    {valley_eV:.2f} eV")
print(f"Rough L-valley total DOS mass            {valley_dos_mass:.2f} m_e")
print(f"L-valley / Gamma population              {L_ratio:.2e}")
print(f"Level broadening hbar/tau0               {hbar*rate0/e*1e3:.3f} meV")
print(f"Plasmon energy at donor density          {plasmon:.2f} meV")
print(f"Thermal speed sqrt(3kT/m)                {v_thermal:.3e} cm/s")
print(f"Field where mu0*F = thermal speed        {field:.2f} kV/cm")
print("tests ok")
```

Running it gives:

```
Input alpha                              0.070
Input band mass                          0.067 m_e
Input LO phonon energy                   36.0 meV
Input temperature                        300 K
Thermal energy kT                        25.85 meV
x = phonon energy / kT                   1.3925
LO angular frequency                     5.4694e+13 1/s
Bose occupation n                        0.3306
Band-bottom rate 2 alpha omega n         2.5312e+12 1/s
Band-bottom lifetime                     0.3951 ps
Band-bottom mobility mu0                 10371 cm2/(V s)
mu0 in SI                                1.0371 m2/(V s)
Direct integral / (2 alpha omega), k=0   1.0003
Momentum kept in one absorption          0.667
Boltzmann, full LO solution              9921 cm2/(V s)
Boltzmann, no in-scattering              5590 cm2/(V s)
Drifted Maxwellian lower bound           7902 cm2/(V s)
Ratio full / mu0 at 300 K                0.957
Ratio full / mu0 at x=20 (T=20.9 K)    1.0732
Ratio full / mu0 at x=40 (T=10.4 K)    1.0374
Rough eps_inf, eps_static                10.9, 12.9
alpha from these dielectric constants    0.0716
Electrons above phonon energy            42.6 %
Rough deformation potential              7.0 eV
Rough elastic constant                   140 GPa
Rough piezoelectric K^2                  0.0030
Chosen ionized donor density             1.0e+16 cm^-3
Acoustic-only mobility                   1.502e+05 cm2/(V s)
Piezoelectric-only mobility              3.641e+05 cm2/(V s)
Impurity-only mobility                   1.823e+05 cm2/(V s)
LO plus these three, ladder solution     7526 cm2/(V s)
Rough band gap                           1.42 eV
Non-parabolic mass rise at 2.5 kT        7.9 %
Polaron mass rise alpha/6                1.17 %
Conduction-band effective density        4.352e+17 cm^-3
Degeneracy measure density/Nc            0.0230
Rough L-valley offset                    0.29 eV
Rough L-valley total DOS mass            0.56 m_e
L-valley / Gamma population              3.25e-04
Level broadening hbar/tau0               1.666 meV
Plasmon energy at donor density          4.35 meV
Thermal speed sqrt(3kT/m)                4.512e+07 cm/s
Field where mu0*F = thermal speed        4.35 kV/cm
tests ok
```
